\section*{Schoen--Klasens quenching of the Cu green band in $n$-type ZnS: solution key}

\subsection*{Question}

Steady light creates $G$ electron--hole pairs per unit volume and time in $n$-type ZnS that contains a Cu acceptor. The green band is modelled as the capture of free electrons by acceptors that hold a bound hole. Find how its yield and decay time depend on the temperature $T$, and where the missing holes go.

\subsection*{Premises and conventions}

Energies are electron energies, $k$ is the Boltzmann constant, and capture coefficients are volumes per unit time.

\begin{enumerate}
\item The acceptor, of density $N_A$, has two charge states: $A^-$, and $A^0$ with one bound hole. Each is a single energy level, with degeneracy $g_-$ or $g_0$, and $g=g_0/g_-$.
\item The valence band is parabolic with hole mass $m_h$, and the holes are non-degenerate.
\item Excitation is weak. The free-electron density $n$ keeps its dark value, and nearly all acceptors are in the state $A^-$.
\item Each electron captured by $A^0$ emits one green photon. The capture rate is $c_n n$ per bound hole.
\item All other recombination channels together take free holes at the rate $k_X p$. They neither store these holes nor return them to the valence band.
\item Capture and release coefficients depend on the lattice temperature alone, so their equilibrium relation also holds under illumination.
\item Thermal generation has the same rate with and without light. It therefore cancels when populations are counted from their dark values.
\end{enumerate}

In the rate equations, $p$ and $b$ are the densities of free and bound holes in excess of their dark values. Yields are numbers of recombination events per pair created by the light.

\subsection*{(a) Release rate of a bound hole [5 marks]}

Let $A^0$ contain $M$ electrons and have energy $U_0$, and let $A^-$ contain $M+1$ electrons and have energy $U_-$. In equilibrium with Fermi level $E_F$, a state with $M$ electrons and energy $U$ has the grand-canonical weight $\exp[-(U-ME_F)/kT]$. Multiplying by the degeneracies and dividing the two weights gives
\begin{equation}
\frac{N^0_{\mathrm{eq}}}{N^-_{\mathrm{eq}}}
= g\,\exp\!\left(\frac{\varepsilon-E_F}{kT}\right),
\qquad \varepsilon=U_--U_0 .
\label{eq:occ}
\end{equation}
Here $\varepsilon$ is the charge transition level. Its height above the valence-band edge $E_v$ is the hole binding energy $E_A=\varepsilon-E_v$.

For free holes, let $E$ be the energy measured downward from $E_v$. The parabolic band, with two spin states, has the density of states $(2m_h/\hbar^2)^{3/2}\sqrt{E}/(2\pi^2)$. The non-degenerate occupation by holes is $\exp[-(E_F-E_v+E)/kT]$. Integration over $E$ gives
\begin{equation}
p_{\mathrm{eq}}=N_v\exp\!\left(-\frac{E_F-E_v}{kT}\right),
\qquad
N_v=2\left(\frac{m_h kT}{2\pi\hbar^2}\right)^{3/2}.
\label{eq:nv}
\end{equation}

By detailed balance, hole capture by $A^-$ and hole release from $A^0$ have equal rates in equilibrium. With capture coefficient $c_p$ and release rate $Q$ per bound hole,
\begin{equation}
c_p\,p_{\mathrm{eq}}N^-_{\mathrm{eq}}=Q\,N^0_{\mathrm{eq}} .
\label{eq:db}
\end{equation}
Inserting (\ref{eq:occ}) and (\ref{eq:nv}), the Fermi level cancels:
\begin{equation}
Q=\frac{c_pN_v}{g}\exp\!\left(-\frac{E_A}{kT}\right).
\label{eq:Q}
\end{equation}

\subsection*{(b) Yield of the green band [5 marks]}

By premise 3 the density of $A^-$ can be replaced by $N_A$, so free holes enter the acceptor at the rate $c_pN_Ap$. Define the total capture rate $K$ per free hole, the acceptor's share $\eta_0$ of the captures, and the lifetime $\tau_0$ of a bound hole without release:
\begin{equation}
K=c_pN_A+k_X,\qquad
\eta_0=\frac{c_pN_A}{K},\qquad
\tau_0=\frac{1}{c_n n}.
\label{eq:defs}
\end{equation}
Counting gains and losses of each population gives
\begin{eqnarray}
\frac{dp}{dt}&=&G-Kp+Qb,
\label{eq:p}\\
\frac{db}{dt}&=&\eta_0Kp-\left(Q+\frac{1}{\tau_0}\right)b .
\label{eq:b}
\end{eqnarray}

In the steady state, (\ref{eq:p}) gives $Kp=G+Qb$: released holes join the newly created ones. Substitution into (\ref{eq:b}) gives
\begin{equation}
\eta_0(G+Qb)=\left(Q+\frac{1}{\tau_0}\right)b
\quad\Longrightarrow\quad
b=\frac{\eta_0\tau_0G}{1+(1-\eta_0)\tau_0Q}.
\label{eq:bss}
\end{equation}
Green photons are emitted at the rate $b/\tau_0$. Dividing by $G$ gives the yield
\begin{equation}
\eta(T)=\frac{\eta_0}{1+(1-\eta_0)\,\tau_0Q}.
\label{eq:eta}
\end{equation}
For $\tau_0Q\to0$ the yield is $\eta_0$. The factor $1-\eta_0$ appears because a released hole is lost to the green band when another channel captures it. If $k_X=0$, then $\eta_0=1$ and the yield stays at 1 for every $Q$.

\subsection*{(c) Check by counting visits [2 marks]}

Write $\xi=\tau_0Q$. A bound hole recombines with probability $1/(1+\xi)$ and is released with probability $\xi/(1+\xi)$. After release it returns to an acceptor with probability $\eta_0$. Adding the chances of recombination after $0,1,2,\ldots$ returns gives a geometric series:
\begin{equation}
\eta=\frac{\eta_0}{1+\xi}\sum_{j=0}^{\infty}
\left(\frac{\eta_0\xi}{1+\xi}\right)^{j}
=\frac{\eta_0}{1+\xi-\eta_0\xi},
\label{eq:series}
\end{equation}
which agrees with (\ref{eq:eta}).

\subsection*{(d) Decay time [5 marks]}

Switch the light off, so that $G=0$. Solutions of (\ref{eq:p}) and (\ref{eq:b}) proportional to $e^{-\lambda t}$ require
\begin{equation}
P(\lambda)=\lambda^2-\left(K+Q+\frac{1}{\tau_0}\right)\lambda+Kw=0,
\qquad
w=\frac{1+(1-\eta_0)\tau_0Q}{\tau_0}.
\label{eq:char}
\end{equation}
The constant term is the determinant $K(Q+1/\tau_0)-\eta_0KQ$. Inserting $\lambda=w$, and using $w-Q-1/\tau_0=-\eta_0Q$, gives
\begin{equation}
P(w)=-\eta_0Qw\le0 .
\label{eq:pw}
\end{equation}
The parabola opens upward, so $w$ lies between its two real roots $\lambda_s\le\lambda_f$, and $\lambda_s\le w$. The roots have the positive product $Kw$ and a positive sum, so both are positive. Hence $\lambda_f$ is smaller than the sum $K+Q+1/\tau_0$, and $\lambda_s=Kw/\lambda_f$ obeys
\begin{equation}
\frac{w}{1+(Q+1/\tau_0)/K}<\lambda_s\le w .
\label{eq:bounds}
\end{equation}
The fast root is $\lambda_f=K+Q+1/\tau_0-\lambda_s\ge K+\eta_0Q$, so the fast part of the decay dies out at a rate of at least $K$.

Now add the premise that free holes are captured quickly, $K\gg Q+1/\tau_0$. The two bounds then merge, and after the fast part has died out the green light decays with the time constant
\begin{equation}
\tau(T)=\frac{1}{w}=\frac{\tau_0}{1+(1-\eta_0)\tau_0Q},
\qquad
\frac{\tau(T)}{\tau_0}=\frac{\eta(T)}{\eta_0}.
\label{eq:tau}
\end{equation}
With $\tau_0$ and $\eta_0$ taken at the same temperature, decay time and yield fall by the same factor.

\subsection*{(e) Gain of the competing channels [3 marks]}

The other channels have the yield $\eta_X=k_Xp/G=(1-\eta_0)Kp/G$. Using $Kp=G+Qb$ and (\ref{eq:bss}),
\begin{equation}
\eta_X=(1-\eta_0)\,\frac{1+\tau_0Q}{1+(1-\eta_0)\tau_0Q},
\qquad
\eta_X-(1-\eta_0)=\eta_0-\eta .
\label{eq:gain}
\end{equation}
The second relation follows from $\eta+\eta_X=1$. The competing channels gain exactly the holes that the green band loses. Each of them captures in proportion to the same $p$, so all their yields rise by the common factor
\begin{equation}
\frac{\eta_X}{1-\eta_0}=\frac{1+\tau_0Q}{1+(1-\eta_0)\tau_0Q},
\label{eq:factor}
\end{equation}
which tends to $1/(1-\eta_0)$ for $\tau_0Q\to\infty$ if $\eta_0<1$.

\subsection*{(f) Slope of the quenching curve [2 marks]}

Rearranging (\ref{eq:eta}) gives $\eta_0/\eta-1=(1-\eta_0)\tau_0Q$. Let $\eta_0$, $n$, $c_n$, $c_p$, $g$, $m_h$ and $E_A$ be independent of temperature. The remaining dependence is $Q\propto T^{3/2}\exp(-E_A/kT)$, so
\begin{equation}
-\frac{d}{d(1/kT)}\ln\!\left(\frac{\eta_0}{\eta}-1\right)
=E_A+\frac{3}{2}kT .
\label{eq:slope}
\end{equation}
The local Arrhenius slope therefore exceeds the binding energy by $3kT/2$, which comes from $N_v$.

\subsection*{(g) Numerical illustration [3 marks]}

Take a model of the Cu green band in $n$-type ZnS at $T=700$~K with $G=10^{15}\ \mathrm{cm^{-3}\,s^{-1}}$. All material parameters are assumed:
\begin{itemize}
\item binding energy $E_A=1.2$~eV, degeneracy ratio $g=4$, and hole mass $m_h=1.0$ free-electron masses;
\item capture coefficients $c_p=10^{-7}\ \mathrm{cm^3\,s^{-1}}$ and $c_n=10^{-13}\ \mathrm{cm^3\,s^{-1}}$;
\item densities $n=10^{16}\ \mathrm{cm^{-3}}$ and $N_A=10^{16}\ \mathrm{cm^{-3}}$, and the share $\eta_0=0.8$.
\end{itemize}

Equations (\ref{eq:nv}), (\ref{eq:Q}) and (\ref{eq:defs}) give
\begin{equation}
N_v=8.94 \times 10^{19}\ \mathrm{cm^{-3}},\quad
Q=5.13\ \mathrm{ms^{-1}},\quad
\tau_0=1.00\ \mathrm{ms},\quad
\tau_0Q=5.13.
\end{equation}
The denominator of (\ref{eq:eta}) is $1+(1-\eta_0)\tau_0Q=2.03$, and therefore
\begin{equation}
\eta=0.395,\qquad
\tau=0.494\ \mathrm{ms},\qquad
\eta_X=0.605.
\end{equation}

Two premises can be checked within the model. The bound-hole density is $b=\eta\tau_0G=3.95 \times 10^{11}\ \mathrm{cm^{-3}}$, a fraction $3.9 \times 10^{-5}$ of $N_A$. By charge neutrality the excess electron density is $p+b$, a fraction $3.9 \times 10^{-5}$ of $n$. Excitation is thus weak. For the decay, $(Q+1/\tau_0)/K=4.9 \times 10^{-6}$, so the bounds (\ref{eq:bounds}) nearly coincide.

In this model the green yield and decay time both fall to the fraction $0.494$ of their values without hole release, while the yield of the competing channels rises by the factor $3.03$.